# Why negative Landau curvature does not destabilize an Ising wall: verification in Python

```python
"""
Claim under test: a monotone static scalar domain wall P0(x) on a long line has
a non-negative second variation, although f''(P0) is negative inside the wall:
    integral[g eta'^2 + f''(P0) eta^2] = g integral[(eta' - eta P0''/P0')^2].
Energy per area: F = integral[f(P) + (g/2) P'^2] dx, SI units inside the code.
P: polarization (C/m^2), f: energy density (J/m^3), g: gradient coefficient,
eta: perturbation of P, a and b: quartic Landau coefficients,
Ps: domain polarization, xi: wall length in P0 = Ps tanh(x/xi).
The limits of the claim (free ends, second component, lattice) are tested too.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import minimize_scalar

# ---------------------------------------------------------------- parameters
a = -8.0e8                  # V m/C
Ps = 0.5                    # C/m^2
g = 1.0e-10                 # J m^3/C^2
b = -a / Ps**2              # J m^5/C^4
xi = np.sqrt(2 * g / abs(a))
barrier = b * Ps**4 / 4     # f(0) - f(Ps)
nm = 1e-9
KV = 1e7                    # 1 kV cm/uC in V m/C
unit = g / xi**2            # natural scale of the fluctuation levels

print("INPUTS AND WALL")
print(f"a = {a:.3e} V m/C = {a/KV:.1f} kV cm/uC")
print(f"b = {b:.3e} J m^5/C^4, g = {g:.2e} J m^3/C^2")
print(f"Ps = {Ps*100:.1f} uC/cm2, xi = {xi/nm:.3f} nm")
print(f"barrier f(0)-f(Ps) = {barrier/1e6:.1f} MJ/m3")

# ------------------------------------- pointwise identity with boundary term
xs, gs = sp.symbols("x g", positive=True)
w_fun = sp.Function("w")(xs)
eta_fun = sp.Function("eta")(xs)
curvature_sym = gs * w_fun.diff(xs, 2) / w_fun
ratio = w_fun.diff(xs) / w_fun
difference = (gs * eta_fun.diff(xs)**2 + curvature_sym * eta_fun**2
              - gs * (eta_fun.diff(xs) - eta_fun * ratio)**2
              - sp.diff(gs * eta_fun**2 * ratio, xs))
assert sp.simplify(sp.expand(difference)) == 0

# --------------------------------- profiles for three different potentials
# f = barrier * V(u), u = P/Ps, V = (1-u^2)^2 q(u) with q > 0 between the wells
s_grid = np.linspace(-12, 12, 2401)
x = s_grid * xi
middle = len(x) // 2


def make_wall(q):
    """Integrate the first integral of the static equation from u = 0."""
    def slope(u):
        return (1 - u**2) * np.sqrt(q(u))
    options = dict(method="DOP853", rtol=1e-11, atol=1e-13)
    right = solve_ivp(lambda s, u: slope(u), (0, 12), [0.0],
                      t_eval=s_grid[middle:] - s_grid[middle], **options)
    left = solve_ivp(lambda s, u: -slope(u), (0, 12), [0.0],
                     t_eval=s_grid[middle:] - s_grid[middle], **options)
    assert right.success and left.success
    u = np.concatenate([left.y[0][:0:-1], right.y[0]])
    V = Polynomial([1, 0, -1])**2 * q
    root = np.sqrt(q(u))
    log_slope = (-2*u*root + (1 - u**2) * q.deriv()(u) / (2*root)) / xi
    return dict(P=Ps * u, dP=Ps * slope(u) / xi, log_slope=log_slope,
                V=V, curvature=barrier / Ps**2 * V.deriv(2)(u))


walls = {"quartic": make_wall(Polynomial([1.0])),
         "sextic": make_wall(Polynomial([0.2, 0.0, 1.0])),
         "skewed": make_wall(Polynomial([1.0, 0.5]))}


def energy(wall, P, dP):
    return trapezoid(barrier * wall["V"](P / Ps) + g / 2 * dP**2, x)


def direct_variation(wall, eta, deta, eps=1e-3):
    """Second difference of the energy itself."""
    plus = energy(wall, wall["P"] + eps*eta, wall["dP"] + eps*deta)
    minus = energy(wall, wall["P"] - eps*eta, wall["dP"] - eps*deta)
    return (plus + minus - 2*energy(wall, wall["P"], wall["dP"])) / eps**2


def squared_variation(wall, eta, deta):
    return g * trapezoid((deta - wall["log_slope"] * eta)**2, x)


def lowest_levels(curvature, count):
    """Levels of -g d2/dx2 + curvature, extrapolated from two grid steps."""
    results = []
    for stride in (2, 1):
        c = curvature[::stride]
        h = (x[1] - x[0]) * stride
        results.append(eigh_tridiagonal(
            c + 2*g/h**2, np.full(len(c) - 1, -g/h**2),
            eigvals_only=True, select="i", select_range=(0, count - 1)))
    return (4 * results[1] - results[0]) / 3


rng = np.random.default_rng(5)
print("THREE POTENTIALS (curvatures and levels in kV cm/uC)")
for name, wall in walls.items():
    u = wall["P"] / Ps
    step = s_grid[1] - s_grid[0]
    second = (u[2:] - 2*u[1:-1] + u[:-2]) / step**2
    force = wall["V"].deriv()(u[1:-1]) / 2
    assert np.max(abs(second - force)) < 1e-3   # static; grid error O(step^2)
    worst = 0.0
    for trial in range(20):
        eta, deta = np.zeros_like(x), np.zeros_like(x)
        for bump in range(3):
            centre = rng.uniform(-2, 2) * xi
            width = rng.uniform(0.3, 1.5) * xi
            part = Ps * rng.normal() * np.exp(-(x-centre)**2/(2*width**2))
            eta += part
            deta += -(x - centre) / width**2 * part
        direct = direct_variation(wall, eta, deta)
        squared = squared_variation(wall, eta, deta)
        size = trapezoid(g*deta**2 + abs(wall["curvature"])*eta**2, x)
        worst = max(worst, abs(direct - squared) / size)
        assert direct > 0
    # second difference has an error of order (eps*eta/Ps)^2
    assert worst < 2e-4
    numeric_ddP = np.gradient(wall["dP"], x)
    left_side = trapezoid(wall["curvature"] * wall["dP"]**2, x)
    right_side = -g * trapezoid(numeric_ddP**2, x)
    assert left_side < 0 and abs(left_side/right_side - 1) < 1e-3
    ground = lowest_levels(wall["curvature"], 1)[0]
    assert abs(ground) < 1e-5 * unit
    assert wall["curvature"].min() < 0
    print(f"{name}: f'' at P=0 {wall['curvature'][middle]/KV:.1f}, "
          f"least f'' {wall['curvature'].min()/KV:.1f}")
    print(f"  |lowest level| {abs(ground)/KV:.1e}, "
          f"identity mismatch {worst:.1e}")
assert walls["sextic"]["curvature"][middle] > 0

# ------------------------------------------------ closed forms, quartic wall
wall = walls["quartic"]
assert np.max(abs(wall["P"] - Ps * np.tanh(x / xi))) < 1e-9
sigma = energy(wall, wall["P"], wall["dP"])
assert abs(sigma / (4*g*Ps**2/(3*xi)) - 1) < 1e-8
levels = lowest_levels(wall["curvature"], 3)
assert abs(levels[1] - 1.5*abs(a)) < 1e-5 * unit
assert 2*abs(a) < levels[2] < 2.1*abs(a)
print("QUARTIC WALL")
print(f"wall energy = {sigma*1e3:.2f} mJ/m2")
print(f"second level = {levels[1]/KV:.2f} kV cm/uC = {levels[1]:.3e} V m/C")
print(f"continuum edge 2|a| = {2*abs(a)/KV:.1f} kV cm/uC")
print(f"first level above edge in box = {levels[2]/KV:.1f} kV cm/uC")

half_width = xi * np.arctanh(1 / np.sqrt(3))
inside = np.interp(0.99*half_width, x, wall["curvature"])
outside = np.interp(1.01*half_width, x, wall["curvature"])
assert inside < 0 < outside
region = np.linspace(-half_width, half_width, 801)
dx = region[1] - region[0]
curv = a + 3*b*(Ps*np.tanh(region[1:-1]/xi))**2
confined = eigh_tridiagonal(curv + 2*g/dx**2,
                            np.full(len(curv)-1, -g/dx**2),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]
gradient_floor = g * np.pi**2 / (2*half_width)**2
assert confined > gradient_floor + a > 0
print(f"width of negative region = {2*half_width/nm:.3f} nm")
print(f"gradient cost if confined there >= {gradient_floor/KV:.1f} kV cm/uC")
print(f"lowest confined level = {confined/KV:.1f} kV cm/uC")

print("GAUSSIAN PERTURBATIONS exp(-x^2/2w^2), per norm, kV cm/uC")
for width_nm in (0.25, 0.4, 1.0):
    width = width_nm * nm
    eta = Ps * np.exp(-x**2 / (2*width**2))
    deta = -x / width**2 * eta
    norm = trapezoid(eta**2, x)
    curvature_part = trapezoid(wall["curvature"]*eta**2, x) / norm
    gradient_part = g * trapezoid(deta**2, x) / norm
    total = direct_variation(wall, eta, deta) / norm
    square = squared_variation(wall, eta, deta) / norm
    assert abs(gradient_part / (g/(2*width**2)) - 1) < 1e-6
    assert total > 0 and abs(total - square) < 1e-4 * unit
    print(f"w={width_nm:.2f} nm: curvature {curvature_part/KV:.2f}, "
          f"gradient {gradient_part/KV:.2f}, sum {square/KV:.2f}")


# ------------------------------------ static walls on nodes: slab and lattice
def wall_on_nodes(nodes, weight):
    """Odd static solution with free ends; returns P, energy, Hessian/mass."""
    h = nodes[1] - nodes[0]
    n = len(nodes)
    stiffness = 2*np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    stiffness[0, 0] = stiffness[-1, -1] = 1
    stiffness *= g / h
    P = Ps * np.tanh(nodes / xi)
    for iteration in range(40):
        gradient = stiffness @ P + weight*(a*P + b*P**3)
        hessian = stiffness + np.diag(weight*(a + 3*b*P**2))
        change = np.linalg.solve(hessian, gradient)
        P = P - change
        P = (P - P[::-1]) / 2       # keep the odd symmetry against rounding
        if np.max(abs(change)) < 1e-13:
            break
    gradient = stiffness @ P + weight*(a*P + b*P**3)
    assert np.max(abs(gradient)) < 1e-11 * g / h
    hessian = stiffness + np.diag(weight*(a + 3*b*P**2))
    value = (np.sum(weight * b/4 * (P**2 - Ps**2)**2)
             + g/(2*h) * np.sum(np.diff(P)**2))
    return P, value, hessian / np.sqrt(np.outer(weight, weight))


print("FREE ENDS: monotone static wall in a thin slab")
free_levels = []
for thickness_nm in (2.0, 3.0):
    nodes = np.linspace(-thickness_nm/2, thickness_nm/2, 401) * nm
    h = nodes[1] - nodes[0]
    weight = np.full(len(nodes), h)
    weight[[0, -1]] = h / 2
    P, value, operator = wall_on_nodes(nodes, weight)
    assert np.all(np.diff(P) > 0)
    free = eigvalsh(operator, subset_by_index=[0, 0])[0]
    clamped = eigvalsh(operator[1:-1, 1:-1], subset_by_index=[0, 0])[0]
    free_levels.append(free)
    assert free < 0 and abs(clamped) < 1e-3 * unit
    print(f"{thickness_nm:.0f} nm: free {free/KV:.3f}, "
          f"|clamped| {abs(clamped)/KV:.1e} kV cm/uC")
    if thickness_nm == 2.0:
        assert free < -5 * abs(clamped)
        ring = np.concatenate([P, P[-2:0:-1]])      # two opposite walls
        laplace = (np.roll(ring, 1) + np.roll(ring, -1) - 2*ring) / h**2
        assert np.max(abs(g*laplace - a*ring - b*ring**3)) < 1e-5*abs(a)*Ps
        m = len(ring)
        periodic = (np.diag(a + 3*b*ring**2 + 2*g/h**2)
                    - g/h**2*(np.roll(np.eye(m), 1, axis=0)
                              + np.roll(np.eye(m), -1, axis=0)))
        ring_level = eigvalsh(periodic, subset_by_index=[0, 0])[0]
        assert abs(ring_level - free) < 1e-5 * unit
        print(f"ring of 4 nm with two walls: {ring_level/KV:.3f} kV cm/uC")
assert abs(free_levels[1]) < 0.1 * abs(free_levels[0])

print("SECOND IN-PLANE COMPONENT, coupling q, equal g")
for factor in (2, 3, 4):
    q_coupling = factor * b
    numeric = lowest_levels(a + q_coupling*wall["P"]**2, 1)[0]
    s = (-1 + np.sqrt(1 + 4*q_coupling*Ps**2/unit)) / 2
    assert abs(numeric - (a + s*unit)) < 1e-5 * unit
    shown = round(numeric/KV, 3) + 0.0
    print(f"q = {factor} b: lowest level {shown:.3f} kV cm/uC")

print("LATTICE PINNING")
pinning = {}
for cell_nm in (0.4, 0.3):
    cell = cell_nm * nm
    found = []
    for count in (60, 61):          # even: bond-centred, odd: site-centred
        nodes = cell * (np.arange(count) - (count - 1)/2)
        P, value, operator = wall_on_nodes(nodes, np.full(count, cell))
        found.append((value, eigvalsh(operator, subset_by_index=[0, 0])[0]))
    (bond_energy, bond_level), (site_energy, site_level) = found
    assert bond_level > 0 > site_level and site_energy > bond_energy
    pinning[cell_nm] = site_energy - bond_energy
    print(f"cell {cell_nm:.1f} nm: barrier {pinning[cell_nm]*1e3:.4f} mJ/m2 "
          f"({100*pinning[cell_nm]/sigma:.3f} % of wall energy)")
    print(f"  lowest level: bond {bond_level/KV:.3f}, "
          f"site {site_level/KV:.3f} kV cm/uC")
assert pinning[0.3] < 0.3 * pinning[0.4]

# --------------------------------------------- thermal wandering of the wall
temperature, side, cell = 300.0, 100*nm, 0.4*nm
kT = constants.k * temperature
number = round(side / cell)
index = np.arange(-number//2, number//2)
n_squared = (index[:, None]**2 + index[None, :]**2).astype(float)
mode_sum = np.sum(1 / n_squared[n_squared > 0])
wander2 = kT / sigma * mode_sum / (4*np.pi**2)
log_estimate = kT / (2*np.pi*sigma) * np.log(side/cell)
assert abs(wander2/log_estimate - 1) < 0.15     # cutoff shape is not resolved
print("TEMPERATURE AND STRAIN")
print(f"kT at {temperature:.0f} K = {kT/constants.e*1e3:.1f} meV, wall energy "
      f"per cell = {sigma*cell**2/constants.e*1e3:.1f} meV")
print(f"rms wandering, {side/nm:.0f} nm square = {np.sqrt(wander2)/nm:.3f} nm")

# -------- elastic part of the barrier: in-plane strain fixed by the domains
young, poisson, Q11, Q12 = 1.5e11, 0.3, 0.09, -0.03     # rough typical values
compliance = (np.eye(3)*(1 + poisson) - poisson*np.ones((3, 3))) / young
stiffness3 = np.linalg.inv(compliance)


def elastic_energy(normal_strain, P):
    free_strain = np.array([Q12, Q12, Q11]) * P**2
    strain = np.array([normal_strain, Q12*Ps**2, Q11*Ps**2])
    return 0.5 * (strain-free_strain) @ stiffness3 @ (strain-free_strain)


modulus = young/(1-poisson**2) * (Q11**2 + Q12**2 + 2*poisson*Q11*Q12)
for P_test in (0.0, 0.3):
    minimum = minimize_scalar(elastic_energy, args=(P_test,),
                              bounds=(-0.1, 0.1), method="bounded",
                              options={"xatol": 1e-10}).fun
    assert abs(minimum/(0.5*modulus*(P_test**2-Ps**2)**2) - 1) < 1e-6
    if P_test == 0.0:
        elastic_barrier = minimum
assert elastic_barrier < barrier
print(f"Young {young/1e9:.0f} GPa, Poisson {poisson:.1f}, "
      f"Q11 {Q11:.2f}, Q12 {Q12:.2f} m4/C2")
print(f"elastic part of barrier = {elastic_barrier/1e6:.1f} MJ/m3 "
      f"({100*elastic_barrier/barrier:.0f} %)")

print("finished without a failed check")
```

Running it gives:

```
INPUTS AND WALL
a = -8.000e+08 V m/C = -80.0 kV cm/uC
b = 3.200e+09 J m^5/C^4, g = 1.00e-10 J m^3/C^2
Ps = 50.0 uC/cm2, xi = 0.500 nm
barrier f(0)-f(Ps) = 50.0 MJ/m3
THREE POTENTIALS (curvatures and levels in kV cm/uC)
quartic: f'' at P=0 -80.0, least f'' -80.0
  |lowest level| 6.9e-08, identity mismatch 2.1e-06
sextic: f'' at P=0 24.0, least f'' -53.8
  |lowest level| 3.4e-08, identity mismatch 5.5e-05
skewed: f'' at P=0 -80.0, least f'' -92.8
  |lowest level| 1.1e-07, identity mismatch 7.6e-06
QUARTIC WALL
wall energy = 66.67 mJ/m2
second level = 120.00 kV cm/uC = 1.200e+09 V m/C
continuum edge 2|a| = 160.0 kV cm/uC
first level above edge in box = 160.9 kV cm/uC
width of negative region = 0.658 nm
gradient cost if confined there >= 227.6 kV cm/uC
lowest confined level = 160.0 kV cm/uC
GAUSSIAN PERTURBATIONS exp(-x^2/2w^2), per norm, kV cm/uC
w=0.25 nm: curvature -55.64, gradient 80.00, sum 24.36
w=0.40 nm: curvature -30.53, gradient 31.25, sum 0.72
w=1.00 nm: curvature 44.79, gradient 5.00, sum 49.79
FREE ENDS: monotone static wall in a thin slab
2 nm: free -2.585, |clamped| 4.4e-13 kV cm/uC
ring of 4 nm with two walls: -2.585 kV cm/uC
3 nm: free -0.047, |clamped| 4.8e-11 kV cm/uC
SECOND IN-PLANE COMPONENT, coupling q, equal g
q = 2 b: lowest level -17.538 kV cm/uC
q = 3 b: lowest level 0.000 kV cm/uC
q = 4 b: lowest level 14.891 kV cm/uC
LATTICE PINNING
cell 0.4 nm: barrier 0.4225 mJ/m2 (0.634 % of wall energy)
  lowest level: bond 7.556, site -6.807 kV cm/uC
cell 0.3 nm: barrier 0.0192 mJ/m2 (0.029 % of wall energy)
  lowest level: bond 0.609, site -0.603 kV cm/uC
TEMPERATURE AND STRAIN
kT at 300 K = 25.9 meV, wall energy per cell = 66.6 meV
rms wandering, 100 nm square = 0.230 nm
Young 150 GPa, Poisson 0.3, Q11 0.09, Q12 -0.03 m4/C2
elastic part of barrier = 38.0 MJ/m3 (76 %)
finished without a failed check
```
